**Voltage sharing among grain boundaries**

A channel of length $L$ with grains of length $d$ has $N_b=L/d-1$ internal boundaries, and identical boundaries that take all the voltage $V$ each drop $V/N_b$. The program asserts that a nonlinear chain started from unequal drops settles to equal ones, and that a nodal network reproduces the ohmic divider between boundaries and grains. It also compares the barrier formula with integrated charge and the thermionic current law with integrated velocity distributions. For 10 V, 10 µm and 50 nm, the output gives 50.25 mV from counting alone and 49.37 mV when grain resistance is included. With barriers set at evenly spaced quantiles of a normal distribution of 20 meV standard deviation, and grain resistance left out, the mean stays at 50.25 mV, while single drops range from about 6 to 159 mV. Randomly drawn barriers would shift these extremes. Further output estimates the effects of tunnelling, degeneracy, diffusion, free carriers in the depletion layers, temperature, contacts and heating. For a gate overdrive of 40 V it gives drops from 44 mV at the source to 58.6 mV at the drain, but only with the barrier height held fixed. If the barriers follow the local electron density $n$ as $1/n$, the drops are far more unequal, about 23 and 130 mV. The material parameters are rough values typical of polycrystalline zinc oxide, not measurements of a device.

## Verification by program

```python
"""
Voltage per grain boundary in a polycrystalline channel.

Result under test: L/d grains in a row have L/d - 1 internal boundaries.
Identical boundaries that take all the voltage V each drop V/(L/d - 1),
about 50 mV for V = 10 V, L = 10 micrometres, d = 50 nm.

Symbols: n donor density, Nt filled trap density per boundary area,
W depletion width on each side at zero bias, phi0 zero-bias barrier (volts),
J current density, mu mobility inside a grain, m effective mass.
All internal quantities are in SI units. Material values are rough ones
typical of n-type polycrystalline zinc oxide.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, solve_ivp
from scipy.optimize import brentq
from scipy.special import dawsn, ndtri

q, kB, hbar = const.e, const.k, const.hbar
V_total, length, grain = 10.0, 10e-6, 50e-9
T_room, T_warm = 300.0, 360.0
n, Nt = 1e24, 2.5e16
eps = 8.5 * const.epsilon_0
m = 0.28 * const.m_e
mu, thickness, gap_eV = 50e-4, 50e-9, 3.3
vt = kB * T_room / q

# Count boundaries by listing their positions in whole nanometres.
length_nm, grain_nm = round(length * 1e9), round(grain * 1e9)
positions = [x for x in range(1, length_nm) if x % grain_nm == 0]
Nb = len(positions)
Ng = length_nm // grain_nm
assert Nb == Ng - 1
V_simple = V_total / Nb
V_period = V_total * grain / length
assert abs(V_simple - 0.050) < 0.001

# Barrier formula and its change with bias.
W = Nt / (2 * n)
phi0 = q * Nt**2 / (8 * eps * n)
assert 2 * W < grain


def barrier_forward(v):
    return phi0 * (1 - v / (4 * phi0))**2


def integrate_charge(w_left):
    """Electron energy in volts at the boundary and at the far right edge."""
    w_right = Nt / n - w_left
    x_left = np.linspace(0, w_left, 801)
    x_right = np.linspace(0, w_right, 801)
    curvature = np.full(801, q * n / eps)
    slope = cumulative_trapezoid(curvature, x_left, initial=0)
    top = np.trapezoid(slope, x_left) if hasattr(np, "trapezoid") \
        else np.trapz(slope, x_left)
    start = slope[-1] - q * Nt / eps
    slope_r = start + cumulative_trapezoid(curvature, x_right, initial=0)
    fall = cumulative_trapezoid(slope_r, x_right, initial=0)[-1]
    return top, top + fall


for bias in (0.0, 0.05, 0.15):
    w1 = brentq(lambda w: integrate_charge(w)[1] + bias,
                0.01 * W, 1.99 * W, xtol=1e-18)
    assert abs(integrate_charge(w1)[0] - barrier_forward(bias)) < 1e-6


# Thermionic current law, compared with integrated velocity distributions.
def J0(T):
    return q * n * np.sqrt(kB * T / (2 * np.pi * m)) \
        * np.exp(-q * phi0 / (kB * T))


def relative_current(v, phi=phi0, T=T_room):
    u = kB * T / q
    return 2 * np.exp(-v**2 / (16 * phi * u)) * np.sinh(v / (2 * u))


def flux_over(barrier):
    """Particle flux of a Maxwell gas able to climb the barrier (volts)."""
    speed = np.sqrt(kB * T_room / m)
    low = np.sqrt(2 * barrier / vt)
    val = quad(lambda s: s * np.exp(-s * s / 2), low, low + 12,
               epsabs=1e-14, epsrel=1e-10)[0]
    return n * speed * val / np.sqrt(2 * np.pi)


for bias in (0.002, 0.05, 0.15):
    top = barrier_forward(bias)
    direct = q * (flux_over(top) - flux_over(top + bias))
    law = J0(T_room) * relative_current(bias)
    assert abs(direct / law - 1) < 1e-6

# A nonlinear chain of identical boundaries, started from unequal drops.
rng = np.random.default_rng(3)
drops = rng.uniform(0.7, 1.3, Nb)
drops *= V_total / drops.sum()
start_spread = np.ptp(drops)
for _ in range(15):
    h = 1e-6
    g = (relative_current(drops + h) - relative_current(drops - h)) / (2 * h)
    A = np.zeros((Nb, Nb))
    k = np.arange(Nb - 1)
    A[k, k], A[k, k + 1] = g[:-1], -g[1:]
    A[-1, :] = 1
    mismatch = np.append(-np.diff(relative_current(drops)),
                         drops.sum() - V_total)
    drops -= np.linalg.solve(A, mismatch)
assert start_spread > 0.01
assert np.max(np.abs(drops - V_simple)) < 1e-8

# Ohmic divider, compared with a nodal solution of the whole network.
rho = 1 / (q * n * mu)
r_boundary = vt / J0(T_room)
neutral = np.full(Ng, grain - 2 * W)
neutral[[0, -1]] = grain - W
neutral_total = length - 2 * Nb * W
resistors = np.empty(Ng + Nb)
resistors[0::2] = rho * neutral / r_boundary
resistors[1::2] = 1.0
cond = 1 / resistors
M = np.diag(cond[:-1] + cond[1:]) - np.diag(cond[1:-1], 1) \
    - np.diag(cond[1:-1], -1)
rhs = np.zeros(len(cond) - 1)
rhs[0] = cond[0] * V_total
nodes = np.concatenate(([V_total], np.linalg.solve(M, rhs), [0.0]))
network_drops = -np.diff(nodes)[1::2]
V_ohmic = V_total * r_boundary / (Nb * r_boundary + rho * neutral_total)
assert np.max(np.abs(network_drops - V_ohmic)) < 1e-8


# Drop per boundary with grain resistance and the nonlinear law.
def solve_drop(T=T_room, boost=1.0):
    def excess(v):
        J = boost * J0(T) * relative_current(v, T=T)
        return Nb * v + J * rho * neutral_total - V_total
    return brentq(excess, 0, V_simple, xtol=1e-14)


V_b = solve_drop()
J = J0(T_room) * relative_current(V_b)
grain_share = 1 - Nb * V_b / V_total
nonlinear = relative_current(V_b) / (V_b / vt)
sinh_factor = np.sinh(V_b / (2 * vt)) / (V_b / (2 * vt))
barrier_factor = np.exp(-V_b**2 / (16 * phi0 * vt))
assert abs(V_b / 0.050 - 1) < 0.05

# Unequal barriers: normal quantiles, common current, fixed total voltage.
sigma = 0.020
phis = phi0 + sigma * ndtri((np.arange(Nb) + 0.5) / Nb)


def scaled_current(v):
    return np.exp(-(phis - phi0) / vt) * relative_current(v, phis)


def drops_at(current):
    low, high = np.zeros(Nb), 2 * phis
    for _ in range(55):
        mid = (low + high) / 2
        below = scaled_current(mid) < current
        low, high = np.where(below, mid, low), np.where(below, high, mid)
    return (low + high) / 2


common = brentq(lambda c: drops_at(c).sum() - V_total, 1e-4, 20)
uneven = drops_at(common)
assert np.max(np.abs(scaled_current(uneven) / common - 1)) < 1e-6
assert abs(uneven.mean() - V_simple) < 1e-8
assert uneven.max() > 1.5 * V_simple
assert uneven.max() / np.median(uneven) \
    < np.exp((phis.max() - np.median(phis)) / vt)

# Gated channel: local resistance inversely proportional to local charge,
# with the barrier height held fixed along the channel.
overdrive = 40.0


def gated_drops(c):
    v, out = 0.0, []
    for _ in range(Nb):
        free = overdrive - v
        step = c / free
        step = c / (free - step / 2)
        out.append(step)
        v += step
    return np.array(out)


c_gate = brentq(lambda c: gated_drops(c).sum() - V_total, 0.1, 3.0)
gated = gated_drops(c_gate)
source_law = V_simple * (overdrive - V_total / 2) / overdrive
drain_law = V_simple * (overdrive - V_total / 2) / (overdrive - V_total)
assert abs(gated[0] / source_law - 1) < 0.003
assert abs(gated[-1] / drain_law - 1) < 0.003

# Tunnelling through the two-sided parabolic barrier, semiclassical.
E00 = hbar / 2 * np.sqrt(n / (m * eps))


def action(e):
    """Exponent for energy e*phi0, both sides of the boundary."""
    r = np.sqrt(1 - e)
    return 2 * phi0 / E00 * (r - e * np.log((1 + r) / np.sqrt(e)))


for e in (0.2, 0.6, 0.9):
    turn = W * (1 - np.sqrt(e))
    integral = quad(lambda x: np.sqrt(max(
        2 * m * q * phi0 * ((1 - x / W)**2 - e), 0)) / hbar * 1e-9,
        0, turn, epsabs=1e-16)[0] * 1e9
    assert abs(4 * integral / action(e) - 1) < 1e-5
tunnel = 1 + phi0 / vt * quad(
    lambda e: np.exp(phi0 * (1 - e) / vt - action(e)), 1e-9, 1)[0]

# Degeneracy: Fermi statistics at the same electron density.
Nc = 2 * (m * kB * T_room / (2 * np.pi * hbar**2))**1.5
filling = n / Nc


def fermi_half(eta):
    return 4 / np.sqrt(np.pi) * quad(
        lambda s: s * s / (1 + np.exp(s * s - eta)), 0, 8)[0]


eta = brentq(lambda z: fermi_half(z) - filling, -8, 4)
degeneracy = np.exp(eta) / filling
assert abs(np.log(degeneracy) - filling / np.sqrt(8)) < 0.01

# Diffusion resistance of the depletion layers relative to emission.
a = phi0 / vt
layer = 2 * W * np.exp(a) * dawsn(np.sqrt(a)) / np.sqrt(a)
layer_direct = 2 * W * quad(lambda s: np.exp(a * (1 - s)**2), 0, 1)[0]
assert abs(layer / layer_direct - 1) < 1e-8
diffusion_ratio = rho * layer / r_boundary

# Free-carrier tail: Poisson-Boltzmann barrier at the same trap charge.
psi = brentq(lambda p: p - 1 + np.exp(-p) - a, 0.1, a + 3)


def reached(x, y):
    return y[1] - np.sqrt(2 * a)


reached.terminal = True
path = solve_ivp(lambda x, y: [y[1], 1 - np.exp(-y[0])], (0, 60),
                 [1e-4, 1e-4], events=reached, rtol=1e-9, atol=1e-12)
assert abs(path.y_events[0][0][0] - psi) < 1e-4
phi_tail = psi * vt

# Grain share if tunnelling and degeneracy both help the boundary conduct.
V_boosted = solve_drop(boost=tunnel * degeneracy)
V_warm = solve_drop(T=T_warm)
assert V_boosted < V_b < V_simple

# Contacts, heat and fields; thermal and contact inputs are rough values.
contact = 0.10                                     # ohm m, each contact
channel_R = V_total / (J * thickness)
contact_share = 2 * contact / (channel_R + 2 * contact)
heat = J * V_total / length * thickness
oxide, k_oxide, k_wafer, wafer = 100e-9, 1.4, 150.0, 500e-6
heating = heat * oxide / k_oxide \
    + heat * length / (np.pi * k_wafer) * np.log(4 * wafer / length)
w_right = W * (1 + V_b / (4 * phi0))
peak_field = q * n * w_right / eps


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Channel voltage", V_total, "V")
show("Channel length", length * 1e6, "um")
show("Grain length", grain * 1e9, "nm")
show("Number of grains", Ng)
show("Number of internal boundaries", Nb)
show("Voltage divided by number of boundaries", V_simple * 1e3, "mV")
show("Voltage divided by number of grains", V_period * 1e3, "mV")
show("Mean channel field", V_total / length * 1e-8, "MV/cm")
show("Temperature", T_room, "K")
show("Thermal voltage", vt * 1e3, "mV")
show("Donor density", n * 1e-6, "cm^-3")
show("Boundary trap density", Nt * 1e-4, "cm^-2")
show("Relative permittivity", eps / const.epsilon_0)
show("Effective mass / electron mass", m / const.m_e)
show("Mobility inside grain", mu * 1e4, "cm2/Vs")
show("Film thickness", thickness * 1e9, "nm")
show("Depletion width on each side", W * 1e9, "nm")
show("Zero-bias barrier", phi0 * 1e3, "meV")
show("Forward barrier at solved drop", barrier_forward(V_b) * 1e3, "meV")
show("Emission prefactor J0", J0(T_room) * 1e-4, "A/cm2")
show("Grain resistivity", rho * 100, "ohm cm")
show("Boundary resistance at zero bias", r_boundary * 1e4, "ohm cm2")
show("Total neutral grain length", neutral_total * 1e6, "um")
show("Ohmic drop per boundary with grains", V_ohmic * 1e3, "mV")
show("Solved drop per boundary with grains", V_b * 1e3, "mV")
show("Voltage share of grain interiors", grain_share * 100, "%", ".3g")
show("Current density", J * 1e-4, "A/cm2")
show("Sinh enhancement over ohmic law", sinh_factor)
show("Bias factor from barrier shape", barrier_factor)
show("Net current / ohmic current", nonlinear)
show("Barrier spread, standard deviation", sigma * 1e3, "meV")
show("Uneven barriers, smallest drop", uneven.min() * 1e3, "mV", ".3g")
show("Uneven barriers, median drop", np.median(uneven) * 1e3, "mV", ".3g")
show("Uneven barriers, largest drop", uneven.max() * 1e3, "mV", ".3g")
show("Uneven barriers, mean drop", uneven.mean() * 1e3, "mV")
show("Gate overdrive in gated comparison", overdrive, "V")
show("Gated, fixed barrier, drop at source", gated[0] * 1e3, "mV", ".3g")
show("Gated, fixed barrier, drop at drain", gated[-1] * 1e3, "mV", ".3g")
show("Semiclassical tunnelling multiplier", tunnel, fmt=".3g")
show("Degeneracy current multiplier", degeneracy, fmt=".3g")
show("Drop with both multipliers", V_boosted * 1e3, "mV", ".3g")
show("Diffusion / emission resistance", diffusion_ratio, fmt=".3g")
show("Barrier with free-carrier tail", phi_tail * 1e3, "meV", ".4g")
show("Current multiplier from that barrier",
     np.exp(-(phi_tail - phi0) / vt), fmt=".3g")
show("Warm operating temperature", T_warm, "K")
show("Drop per boundary when warm", V_warm * 1e3, "mV", ".3g")
show("Assumed resistance of each contact", contact * 100, "ohm cm")
show("Voltage share of both contacts", contact_share * 100, "%", ".2g")
show("Heating on oxidized silicon wafer", heating, "K", ".2g")
show("Peak field beside boundary", peak_field * 1e-8, "MV/cm", ".3g")
show("Rough band gap", gap_eV, "eV")
show("Band gap / energy drop per boundary", gap_eV / V_b, fmt=".3g")
print("every check passed")
```

Printed output:

```
Channel voltage: 10 V
Channel length: 10 um
Grain length: 50 nm
Number of grains: 200
Number of internal boundaries: 199
Voltage divided by number of boundaries: 50.25 mV
Voltage divided by number of grains: 50 mV
Mean channel field: 0.01 MV/cm
Temperature: 300 K
Thermal voltage: 25.85 mV
Donor density: 1e+18 cm^-3
Boundary trap density: 2.5e+12 cm^-2
Relative permittivity: 8.5
Effective mass / electron mass: 0.28
Mobility inside grain: 50 cm2/Vs
Film thickness: 50 nm
Depletion width on each side: 12.5 nm
Zero-bias barrier: 166.3 meV
Forward barrier at solved drop: 142.5 meV
Emission prefactor J0: 1309 A/cm2
Grain resistivity: 0.1248 ohm cm
Boundary resistance at zero bias: 1.975e-05 ohm cm2
Total neutral grain length: 5.025 um
Ohmic drop per boundary with grains: 49.46 mV
Solved drop per boundary with grains: 49.37 mV
Voltage share of grain interiors: 1.75 %
Current density: 2796 A/cm2
Sinh enhancement over ohmic law: 1.159
Bias factor from barrier shape: 0.9652
Net current / ohmic current: 1.119
Barrier spread, standard deviation: 20 meV
Uneven barriers, smallest drop: 5.56 mV
Uneven barriers, median drop: 44.5 mV
Uneven barriers, largest drop: 159 mV
Uneven barriers, mean drop: 50.25 mV
Gate overdrive in gated comparison: 40 V
Gated, fixed barrier, drop at source: 44 mV
Gated, fixed barrier, drop at drain: 58.6 mV
Semiclassical tunnelling multiplier: 2.68
Degeneracy current multiplier: 1.1
Drop with both multipliers: 47.8 mV
Diffusion / emission resistance: 0.849
Barrier with free-carrier tail: 192.2 meV
Current multiplier from that barrier: 0.368
Warm operating temperature: 360 K
Drop per boundary when warm: 48.1 mV
Assumed resistance of each contact: 10 ohm cm
Voltage share of both contacts: 2.7 %
Heating on oxidized silicon wafer: 0.26 K
Peak field beside boundary: 0.286 MV/cm
Rough band gap: 3.3 eV
Band gap / energy drop per boundary: 66.8
every check passed
```
